# The Raman Area Ratio of Silicon Films Is Not a Volume Ratio: a program that tests the result

```python
"""Raman amorphous/crystalline area ratio R = A_a/A_c versus volume fractions.

Results under test, for single-pass rays without reflection or interference
(X = crystalline volume fraction, film thickness d):
  uniform fine mixture:  V_a/V_c = y R                  (absorption cancels)
  side-by-side columns:  V_a/V_c = y R L_c(d)/L_a(d)
  amorphous layer t on top:   R = L_a(t) / [y exp(-kappa_a t) L_c(d-t)]
  amorphous layer t beneath:  R = exp(-kappa_c (d-t)) L_a(t) / [y L_c(d-t)]
In this ray model the two layered cases bound X for every laterally
uniform stack; reflection and interference can break the bounds.
y = crystalline/amorphous Raman signal per volume in equal local fields,
kappa_j = absorption at laser plus Stokes wavelength (1/nm),
L_j(t) = [1-exp(-kappa_j t)]/kappa_j. Lengths are in nm.
Material values are rough typical ones for silicon films at 532 nm.
"""
import numpy as np
from scipy.constants import h, c, k as k_boltzmann
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(7)
laser_nm = 532.0
stokes_nm = 1.0 / (1.0 / laser_nm - 500.0e-7)  # mean shift 500 cm^-1
alpha_cm = {"a": (8.0e4, 7.0e4), "c": (8.0e3, 7.0e3)}  # laser, Stokes
real_index = {"a": 4.4, "c": 4.15}
glass_index = 1.5
kappa_a = sum(alpha_cm["a"]) * 1e-7
kappa_c = sum(alpha_cm["c"]) * 1e-7
y_example, d_example, ratio_example = 0.8, 300.0, 1.0


def escape_length(kappa, t):
    return -np.expm1(-kappa * t) / kappa


def areas_top(t, d, y):
    """Closed areas, amorphous layer t on top of crystalline d-t."""
    return (escape_length(kappa_a, t),
            y * np.exp(-kappa_a * t) * escape_length(kappa_c, d - t))


def areas_beneath(t, d, y):
    """Closed areas, amorphous layer t beneath crystalline d-t."""
    return (np.exp(-kappa_c * (d - t)) * escape_length(kappa_a, t),
            y * escape_length(kappa_c, d - t))


def invert_layer(areas, ratio, d, y):
    def mismatch(t):
        amorphous, crystalline = areas(t, d, y)
        return amorphous - ratio * crystalline
    return brentq(mismatch, 0.0, d, xtol=1e-11)


def x_mixture(ratio, y):
    return 1.0 / (1.0 + y * ratio)


def x_columns(ratio, d, y):
    gain = escape_length(kappa_c, d) / escape_length(kappa_a, d)
    return 1.0 / (1.0 + y * ratio * gain)


def x_all(ratio, d, y):
    """Crystalline fraction: mixture, columns, a on top, a beneath."""
    return (x_mixture(ratio, y), x_columns(ratio, d, y),
            1 - invert_layer(areas_top, ratio, d, y) / d,
            1 - invert_layer(areas_beneath, ratio, d, y) / d)


def slice_areas(amorphous_fraction, d, y):
    """Areas from the definition: sum over thin slices, surface first."""
    f = np.asarray(amorphous_fraction, dtype=float)
    dz = d / f.size
    kappa = f * kappa_a + (1 - f) * kappa_c
    depth_loss = (np.cumsum(kappa) - 0.5 * kappa) * dz
    weight = np.exp(-depth_loss) * dz
    return np.sum(f * weight), y * np.sum((1 - f) * weight)


# ---- layered formulas against slice sums, from both sides of the film
n_slices = 60000
for fraction in (0.2, 0.5, 0.85):
    n_a = int(round(fraction * n_slices))
    profile = np.r_[np.ones(n_a), np.zeros(n_slices - n_a)]
    for prof, areas in ((profile, areas_top), (profile[::-1], areas_beneath)):
        s_a, s_c = slice_areas(prof, d_example, y_example)
        found = invert_layer(areas, s_a / s_c, d_example, y_example)
        assert abs(found / d_example - fraction) < 1e-5

# ---- columns: known fraction recovered from slice sums of pure columns
pure_a = slice_areas(np.ones(n_slices), d_example, y_example)[0]
pure_c = slice_areas(np.zeros(n_slices), d_example, y_example)[1]
known_c = 0.37
column_ratio = (1 - known_c) * pure_a / (known_c * pure_c)
assert abs(x_columns(column_ratio, d_example, y_example) - known_c) < 1e-6

# ---- mixture as the limit of ever thinner alternating pure layers
deviation = []
for n_layers in (300, 600):
    alternating = np.repeat(np.arange(n_layers) % 2 == 0, 20)
    s_a, s_c = slice_areas(alternating, d_example, y_example)
    deviation.append(abs(y_example * s_a / s_c - 1.0))
assert deviation[0] < 0.01 and deviation[1] < 0.55 * deviation[0]

# ---- graded film: corrected ratio gives the escape-weighted fraction
depth_fraction = (np.arange(n_slices) + 0.5) / n_slices
s_a, s_c = slice_areas(depth_fraction, d_example, y_example)
graded_apparent = x_mixture(s_a / s_c, y_example)


def graded_weight(z):
    return np.exp(-kappa_c * z - (kappa_a - kappa_c) * z**2 / (2 * d_example))


weighted_a = (quad(lambda z: z / d_example * graded_weight(z), 0, d_example)[0]
              / quad(graded_weight, 0, d_example)[0])
assert abs(1 - graded_apparent - weighted_a) < 1e-6

# ---- layered cases bound random stacks of pure slabs
for _ in range(200):
    slabs = rng.random(40) < rng.uniform(0.15, 0.85)
    if slabs.all() or not slabs.any():
        continue
    s_a, s_c = slice_areas(np.repeat(slabs, 40), d_example, y_example)
    _, _, upper, lower = x_all(s_a / s_c, d_example, y_example)
    assert lower - 1e-4 <= 1 - slabs.mean() <= upper + 1e-4

# ---- thick limits, thin limit and the pure-reference trap
t_thick = np.log1p(y_example * ratio_example * kappa_a / kappa_c) / kappa_a
h_thick = np.log1p(kappa_c / (kappa_a * y_example * ratio_example)) / kappa_c
d_thick = 20000.0
assert abs(invert_layer(areas_top, ratio_example, d_thick, y_example)
           - t_thick) < 1e-4
assert abs(d_thick - invert_layer(areas_beneath, ratio_example, d_thick,
                                 y_example) - h_thick) < 1e-4
assert np.ptp(x_all(ratio_example, 0.01, y_example)) < 1e-3
thick_a = slice_areas(np.ones(200000), d_thick, y_example)[0]
thick_c = slice_areas(np.zeros(200000), d_thick, y_example)[1]
apparent_y = thick_c / thick_a
assert abs(apparent_y / (y_example * kappa_a / kappa_c) - 1) < 1e-4

# ---- sensitivity to ln y
for model in (lambda y: x_mixture(ratio_example, y),
              lambda y: x_columns(ratio_example, d_example, y)):
    step = 1e-4
    slope = (model(y_example * np.exp(step))
             - model(y_example * np.exp(-step))) / (2 * step)
    x_here = model(y_example)
    assert abs(slope + x_here * (1 - x_here)) < 1e-7


# ---- Maxwell fields at normal incidence, including all reflections
def complex_index(phase, which, real_part=None):
    wavelength = (laser_nm, stokes_nm)[which]
    extinction = alpha_cm[phase][which] * 1e-7 * wavelength / (4 * np.pi)
    n = real_index[phase] if real_part is None else real_part
    return n + 1j * extinction


def layer_fields(indices, thicknesses, n_front, n_back, wavelength, points):
    """|E|^2 in each layer (bottom to top in a layer), reflectance, transmittance."""
    k0 = 2 * np.pi / wavelength
    e_field, slope = 1.0 + 0j, n_back + 0j
    profiles = []
    for index, thickness in zip(indices[::-1], thicknesses[::-1]):
        down = 0.5 * (e_field + slope / index)
        up = 0.5 * (e_field - slope / index)
        height = (np.arange(points) + 0.5) * thickness / points
        phase = np.exp(-1j * k0 * index * height)
        profiles.append(np.abs(down * phase + up / phase)**2)
        full = np.exp(-1j * k0 * index * thickness)
        e_field = down * full + up / full
        slope = index * (down * full - up / full)
    incident = 0.5 * (e_field + slope / n_front)
    reflected = 0.5 * (e_field - slope / n_front)
    norm = abs(incident)**2
    return ([p / norm for p in profiles[::-1]], abs(reflected)**2 / norm,
            n_back / n_front / norm)


def wave_areas(phases, thicknesses, y, matched=None, points=1500):
    """Raman areas by reciprocity: laser intensity times Stokes intensity."""
    front = 1.0 if matched is None else matched
    back = glass_index if matched is None else matched
    fields = []
    for which, wavelength in enumerate((laser_nm, stokes_nm)):
        indices = [complex_index(p, which, matched) for p in phases]
        fields.append(layer_fields(indices, thicknesses, front, back,
                                   wavelength, points)[0])
    area = {"a": 0.0, "c": 0.0}
    for i, phase in enumerate(phases):
        strength = y if phase == "c" else 1.0
        area[phase] += strength * thicknesses[i] * np.mean(
            fields[0][i] * fields[1][i])
    return area


x_mix, x_col, x_top, x_under = x_all(ratio_example, d_example, y_example)
t_top, t_under = (1 - x_top) * d_example, (1 - x_under) * d_example

test_indices = [complex_index("a", 0), complex_index("c", 0)]
test_thick = [t_top, d_example - t_top]
profiles, reflectance, transmittance = layer_fields(
    test_indices, test_thick, 1.0, glass_index, laser_nm, 4000)
absorbed = sum(2 * np.pi / laser_nm * (n**2).imag * t * np.mean(p)
               for n, t, p in zip(test_indices, test_thick, profiles))
assert abs(reflectance + transmittance + absorbed - 1) < 1e-5

# nearly reflectionless stacks must return the ray result
for phases, thick in (("ac", [t_top, d_example - t_top]),
                      ("ca", [d_example - t_under, t_under])):
    area = wave_areas(phases, thick, y_example, matched=100.0, points=6000)
    assert abs(area["a"] / area["c"] / ratio_example - 1) < 5e-3

# ---- joint effect of reflection, interference and index contrast, over one
# fringe of total thickness (crystalline silicon, laser wavelength)
fringe = laser_nm / (2 * real_index["c"])
inferred = {"columns": [], "top": [], "beneath": []}
for d in np.linspace(d_example - fringe / 2, d_example + fringe / 2, 33):
    film_a = wave_areas("a", [d], y_example)["a"]
    film_c = wave_areas("c", [d], y_example)["c"]
    wave_ratio = (1 - x_col) * film_a / (x_col * film_c)
    inferred["columns"].append(x_columns(wave_ratio, d, y_example))
    area = wave_areas("ac", [(1 - x_top) * d, x_top * d], y_example)
    inferred["top"].append(
        1 - invert_layer(areas_top, area["a"] / area["c"], d, y_example) / d)
    area = wave_areas("ca", [x_under * d, (1 - x_under) * d], y_example)
    inferred["beneath"].append(
        1 - invert_layer(areas_beneath, area["a"] / area["c"], d, y_example) / d)

# ---- ray-model ratios seen through the substrate (layer order reversed)
back_top = np.divide(*areas_beneath(t_top, d_example, y_example))
back_under = np.divide(*areas_top(t_under, d_example, y_example))
n_a = int(round(t_top / d_example * n_slices))
reversed_stack = np.r_[np.zeros(n_slices - n_a), np.ones(n_a)]
assert abs(np.divide(*slice_areas(reversed_stack, d_example, y_example))
           / back_top - 1) < 1e-3

# ---- local fields in a mixture of spheres (symmetric effective medium)
eps_a, eps_c = complex_index("a", 0)**2, complex_index("c", 0)**2
b = (3 * x_mix - 1) * eps_c + (3 * (1 - x_mix) - 1) * eps_a
eps_mix = (b + np.sqrt(b**2 + 8 * eps_a * eps_c)) / 4
field_a = 3 * eps_mix / (eps_a + 2 * eps_mix)
field_c = 3 * eps_mix / (eps_c + 2 * eps_mix)
assert abs((1 - x_mix) * field_a + x_mix * field_c - 1) < 1e-10
local_gain = abs(field_c / field_a)**4

# ---- scatter of one randomly oriented cubic grain, all polarizations detected
e_in = rng.normal(size=(200000, 3))
e_in /= np.linalg.norm(e_in, axis=1)[:, None]
beam = rng.normal(size=e_in.shape)
beam -= np.sum(beam * e_in, axis=1)[:, None] * e_in
beam /= np.linalg.norm(beam, axis=1)[:, None]
grain_signal = np.zeros(len(e_in))
for i, j in ((1, 2), (2, 0), (0, 1)):
    grain_signal += (e_in[:, i]**2 + e_in[:, j]**2
                     - (beam[:, i] * e_in[:, j] + beam[:, j] * e_in[:, i])**2)
assert abs(grain_signal.mean() - 1.4) < 0.01  # isotropic tensor average
grain_scatter = grain_signal.std() / grain_signal.mean()


# ---- thermal occupation, oblique rays, surface factor
def stokes_occupation(shift_cm, temperature):
    return 1 / -np.expm1(-h * c * shift_cm * 100 / (k_boltzmann * temperature))


def thermal_ratio(temperature):
    return stokes_occupation(520, temperature) / stokes_occupation(480, temperature)


heating_change = thermal_ratio(400) / thermal_ratio(300) - 1
oblique_path = 1 / np.sqrt(1 - (0.5 / real_index["c"])**2) - 1
surface_gain = 1.0
for which in (0, 1):
    surface_gain *= abs((1 + complex_index("a", which))
                        / (1 + complex_index("c", which)))**2

print(f"laser, mean Stokes wavelength: {laser_nm:.0f}, {stokes_nm:.1f} nm")
print("alpha amorphous (laser, Stokes): %.1e, %.1e cm^-1" % alpha_cm["a"])
print("alpha crystalline (laser, Stokes): %.1e, %.1e cm^-1" % alpha_cm["c"])
print(f"kappa_a, kappa_c: {kappa_a:.4f}, {kappa_c:.4f} nm^-1")
print(f"1/kappa_a, 1/kappa_c: {1/kappa_a:.1f}, {1/kappa_c:.1f} nm")
print(f"real index a, c, glass: {real_index['a']}, {real_index['c']}, {glass_index}")
print(f"film thickness: {d_example:.0f} nm; y: {y_example}; R: {ratio_example}")
print(f"L_a(d), L_c(d): {escape_length(kappa_a, d_example):.2f}, "
      f"{escape_length(kappa_c, d_example):.2f} nm")
print(f"X naive (area fraction): {1/(1+ratio_example):.3f}")
print(f"X uniform mixture: {x_mix:.3f}")
print(f"X columns: {x_col:.3f}; V_a/V_c columns: {(1-x_col)/x_col:.3f}")
print(f"X amorphous on top: {x_top:.3f}; amorphous thickness {t_top:.1f} nm")
print(f"X amorphous beneath: {x_under:.3f}; amorphous thickness {t_under:.1f} nm")
print(f"crystalline thickness above amorphous: {d_example-t_under:.1f} nm")
print(f"thick-limit t on top, h above: {t_thick:.1f}, {h_thick:.1f} nm")
print("ray-model X, order below: mixture, columns, a on top, a beneath")
print("X for 10 nm film: " + ", ".join(
    f"{x:.3f}" for x in x_all(ratio_example, 10.0, y_example)))
for y_test in (0.2, 0.5, 1.0):
    print(f"X for 300 nm film, y={y_test}: " + ", ".join(
        f"{x:.3f}" for x in x_all(ratio_example, d_example, y_test)))
print(f"dX/dln y mixture, columns: {-x_mix*(1-x_mix):.3f}, {-x_col*(1-x_col):.3f}")
print(f"alternating 1.0, 0.5 nm layers, error of yR: "
      f"{100*deviation[0]:.2f}, {100*deviation[1]:.2f} %")
print(f"graded film true X 0.500, apparent X: {graded_apparent:.3f}")
print(f"thick pure samples A_c/A_a: {apparent_y:.3f} (true y {y_example})")
print(f"ray-model R through glass, a on top in front view: {back_top:.3f}")
print(f"ray-model R through glass, a beneath in front view: {back_under:.2f}")
print(f"fringe period in thickness (crystalline, laser): {fringe:.1f} nm")
for name, truth in (("columns", x_col), ("top", x_top), ("beneath", x_under)):
    values = inferred[name]
    print(f"wave optics, {name}: true X {truth:.3f}, inferred min/mean/max "
          f"{min(values):.3f}/{np.mean(values):.3f}/{max(values):.3f}")
print(f"surface field factor c/a for columns: {surface_gain:.3f}")
print(f"local-field factor c/a in mixture: {local_gain:.3f}; "
      f"X becomes {x_mixture(ratio_example, y_example*local_gain):.3f}")
print(f"orientation scatter, 1 grain, 100 grains: {100*grain_scatter:.1f}, "
      f"{10*grain_scatter:.1f} %")
print(f"change of y by occupation, 300 to 400 K: {100*heating_change:.2f} %")
print(f"longest oblique path excess at NA 0.5: {100*oblique_path:.2f} %")
print(f"X mixture if 10 % of A_a belongs to A_c: "
      f"{x_mixture(0.9*ratio_example/(1+0.1*ratio_example), y_example):.3f}")
print("done: every assertion held")
```

It prints:

```
laser, mean Stokes wavelength: 532, 546.5 nm
alpha amorphous (laser, Stokes): 8.0e+04, 7.0e+04 cm^-1
alpha crystalline (laser, Stokes): 8.0e+03, 7.0e+03 cm^-1
kappa_a, kappa_c: 0.0150, 0.0015 nm^-1
1/kappa_a, 1/kappa_c: 66.7, 666.7 nm
real index a, c, glass: 4.4, 4.15, 1.5
film thickness: 300 nm; y: 0.8; R: 1.0
L_a(d), L_c(d): 65.93, 241.58 nm
X naive (area fraction): 0.500
X uniform mixture: 0.556
X columns: 0.254; V_a/V_c columns: 2.932
X amorphous on top: 0.737; amorphous thickness 78.8 nm
X amorphous beneath: 0.253; amorphous thickness 224.1 nm
crystalline thickness above amorphous: 75.9 nm
thick-limit t on top, h above: 146.5, 78.5 nm
ray-model X, order below: mixture, columns, a on top, a beneath
X for 10 nm film: 0.556, 0.539, 0.565, 0.546
X for 300 nm film, y=0.2: 0.833, 0.577, 0.888, 0.700
X for 300 nm film, y=0.5: 0.667, 0.353, 0.796, 0.382
X for 300 nm film, y=1.0: 0.500, 0.214, 0.708, 0.206
dX/dln y mixture, columns: -0.247, -0.190
alternating 1.0, 0.5 nm layers, error of yR: 0.83, 0.41 %
graded film true X 0.500, apparent X: 0.667
thick pure samples A_c/A_a: 8.000 (true y 0.8)
ray-model R through glass, a on top in front view: 0.220
ray-model R through glass, a beneath in front view: 32.29
fringe period in thickness (crystalline, laser): 64.1 nm
wave optics, columns: true X 0.254, inferred min/mean/max 0.233/0.412/0.626
wave optics, top: true X 0.737, inferred min/mean/max 0.763/0.796/0.821
wave optics, beneath: true X 0.253, inferred min/mean/max 0.244/0.269/0.286
surface field factor c/a for columns: 1.217
local-field factor c/a in mixture: 1.178; X becomes 0.515
orientation scatter, 1 grain, 100 grains: 18.7, 1.9 %
change of y by occupation, 300 to 400 K: -0.93 %
longest oblique path excess at NA 0.5: 0.73 %
X mixture if 10 % of A_a belongs to A_c: 0.604
done: every assertion held
```
